# Linear Programming for Ni-Pt-Si Phase Competition and Chemical Potentials

A nickel monosilicide contact film, with some of its nickel replaced by platinum, lies on silicon. On annealing it may stay one phase, separate into silicides of different composition, or take up silicon and form NiSi$_2$. The first energetic question is which mixture of known phases, with the same atoms, has the lowest energy. The second is what chemical potentials of Ni, Pt and Si that mixture implies, since these decide whether it can coexist with a reservoir such as the substrate.

## Energies and conventions

Energies are formation energies relative to elemental Ni, Pt and Si, which therefore have energy zero. The treatment is first for bulk phases at zero temperature and pressure. The relations keep their form when all energies are rescaled by one factor, so they hold equally in hartree, the atomic unit, or in eV, used for the numbers.

The inputs, in eV/atom, are rough, rounded values typical of these compounds:

- Ni$_3$Si $-0.38$, Ni$_2$Si $-0.48$, NiSi $-0.45$, NiSi$_2$ $-0.31$;
- Pt$_3$Si $-0.46$, Pt$_2$Si $-0.58$, PtSi $-0.60$;
- Ni$_3$Pt $-0.07$, NiPt $-0.10$, NiPt$_3$ $-0.06$.

They are model inputs, neither measurements nor a computed reference. The list is incomplete, and every verdict below is relative to it.

## A two-element example by hand

Is NiSi stable? It must be removed from its own list of competitors, or it could "decompose" into itself. Take the neighbours Ni$_2$Si and NiSi$_2$, and let $f_1,f_2$ be the fractions of all atoms they hold. Conservation of Ni and Si reads

$$\tfrac23f_1+\tfrac13f_2=\tfrac12,\qquad \tfrac13f_1+\tfrac23f_2=\tfrac12 .$$

Subtracting gives $f_1=f_2$; adding gives $f_1+f_2=1$. Each fraction is $1/2$, and the mixture energy is

$$\tfrac12(-0.48)+\tfrac12(-0.31)=-0.395\ \text{eV/atom}.$$

Could another mixture be lower? Instead of trying them all, assign each element an energy $\mu_i$ per atom so that the two chosen phases are reproduced. Per formula unit,

$$2\mu_{\rm Ni}+\mu_{\rm Si}=3(-0.48)=-1.44,\qquad \mu_{\rm Ni}+2\mu_{\rm Si}=3(-0.31)=-0.93 .$$

Their sum gives $\mu_{\rm Ni}+\mu_{\rm Si}=-0.79$. Subtracting this from each equation gives $\mu_{\rm Ni}=-0.65$ eV and $\mu_{\rm Si}=-0.14$ eV.

Now value the other competitors. Both elements are valued below their energy zero. Ni$_3$Si is valued at $3(-0.65)-0.14=-2.09$ eV, below its actual $4(-0.38)=-1.52$ eV. Thus no competitor costs less than the value of its atoms. Any mixture with the composition of NiSi costs at least $\tfrac12(-0.65-0.14)=-0.395$ eV/atom, which the chosen mixture attains. The $\mu_i$ certify that it is optimal.

NiSi lies at $-0.45-(-0.395)=-0.055$ eV/atom relative to its competitors. The negative sign means stable, by that margin.

## The general programme

Let phase $j$ have atomic fractions $x_{ij}$, with $\sum_i x_{ij}=1$, and energy $e_j$ per atom. For candidate fractions $x_i$, solve

$$V(x)=\min_f\sum_j e_jf_j,\qquad \sum_jx_{ij}f_j=x_i,\quad f_j\ge0. \tag{1}$$

Summing the constraints over $i$ gives $\sum_jf_j=1$. The elements are in the list, so a mixture exists. The allowed set is closed and bounded, so a minimum exists. For candidate energy $e_c$, define

$$D=e_c-V .$$

If $D\ge0$, it is the energy above hull. If the candidate was excluded from the list and $D<0$, then $-D$ is its stability margin.

**At most three phases are needed.** If more than three are present, their three-component composition vectors are linearly dependent: some nonzero $v$ on those phases obeys $\sum_jx_{ij}v_j=0$. Summing over $i$ gives $\sum_jv_j=0$, so $v$ has entries of both signs. A small change $f\to f\pm tv$ is allowed in both directions, so optimality requires $\sum_je_jv_j=0$. Increase $t$ until one phase vanishes, at no energy cost, and repeat until the vectors are independent.

**The dual.** Attach multipliers $\mu_i$ to the conservation laws:

$$L=\sum_je_jf_j+\sum_i\mu_i\Big(x_i-\sum_jx_{ij}f_j\Big)
=\sum_i\mu_ix_i+\sum_jf_j\Big(e_j-\sum_i\mu_ix_{ij}\Big).$$

If a final bracket is negative, increasing its $f_j$ sends $L$ to $-\infty$. Otherwise the minimum over $f\ge0$ is $\sum_i\mu_ix_i$. The best lower bound is therefore

$$\max_\mu\sum_i\mu_ix_i,\qquad \sum_i\mu_ix_{ij}\le e_j\ \text{for every }j. \tag{2}$$

For any allowed $f$ and $\mu$,

$$\sum_je_jf_j-\sum_i\mu_ix_i=\sum_jf_j\Big(e_j-\sum_i\mu_ix_{ij}\Big)\ge0. \tag{3}$$

**The bound is attained.** First take a composition off every line joining two phases. Its optimum then has three phases with positive fractions and independent composition vectors, the columns of a matrix $B$. Define $\mu$ by $\mu^TB=e_B^T$. Adding a small amount $t$ of phase $k$ requires $f_B\to f_B-tB^{-1}x_k$, and the energy changes by

$$t\,(e_k-e_B^TB^{-1}x_k)=t\,(e_k-\mu^Tx_k).$$

Optimality makes this non-negative, so $\mu$ satisfies (2), and $\mu^Tx=e_B^Tf_B=V$.

A composition on one of the lines can be approached through compositions off them. There are finitely many triples, so one triple serves infinitely many of these points. Its $\mu$ is fixed, and its fractions $B^{-1}x$ stay non-negative in the limit. The limiting mixture has energy $\mu^Tx$, and (3) shows it is optimal.

The left side of (3) is thus zero at the optimum. Each term on the right is non-negative, so each vanishes: every phase present satisfies $\sum_i\mu_ix_{ij}=e_j$. Geometrically, $\mu$ is a plane below all phases that touches those in the mixture.

## Why the multipliers are chemical potentials

Extend $V$ to atom amounts $n_i$. By (2), it is the largest of finitely many functions $\sum_i\mu_i^{(k)}n_i$, one for each allowed plane found above. It is therefore convex and doubles when all amounts double.

Add a small amount $h$ of element $i$. The best plane is then one of those already optimal at $h=0$, and for $h>0$ it is the one with the largest $\mu_i$. For removal, $h<0$, it is the one with the smallest. Any other optimal $\mu$ still bounds $V$ from below after either change, so its $\mu_i$ lies between these two. Hence

$$\left.\frac{\partial V}{\partial n_i}\right|_{+}=\max\mu_i,\qquad
\left.\frac{\partial V}{\partial n_i}\right|_{-}=\min\mu_i, \tag{4}$$

over the optimal dual solutions. If there is one solution, $\mu_i$ is the ordinary derivative. If there are several, a solver's single answer is insufficient. Find the range by minimizing and maximizing each $\mu_i$ subject to (2), with equality for the phases present.

The range is finite when all elements are present. The elemental constraints give $\mu_i\le0$, so $x_i\mu_i=V-\sum_{k\ne i}x_k\mu_k\ge V$, or $\mu_i\ge V/x_i$. If element $i$ is absent, $x_i=0$, and lowering $\mu_i$ changes neither the objective nor the validity of any constraint. Thus $\mu_{\rm Pt}$ has no lower limit for pure NiSi.

These potentials belong to the competing mixture. A candidate itself can coexist with reservoirs only if a plane passes through it and below all competitors. Suppose this requires raising every competitor by $s$:

$$\sum_i\mu_ix_i=e_c,\qquad \sum_i\mu_ix_{ij}\le e_j+s.$$

Put $\mu_i'=\mu_i-s$. Because fractions sum to one, $\mu'$ satisfies (2), so $e_c-s=\sum_i\mu_i'x_i\le V$ and $s\ge D$. An optimal $\mu'$ attains equality. The least lift is $D$, and the candidate has a chemical-potential window when $D\le0$.

## A candidate inside a triangle

Take a hypothetical ordered compound Ni$_3$PtSi$_3$ with assumed energy $-0.490$ eV/atom. The programme returns

$$\mathrm{Ni_3PtSi_3}\rightarrow \mathrm{Ni_2Si}+\mathrm{NiSi}+\mathrm{PtSi}.$$

These hold 3, 2 and 2 of the seven atoms, so

$$V=\frac{3(-0.48)+2(-0.45)+2(-0.60)}7=-0.5057\ \text{eV/atom}.$$

The candidate is $0.0157$ eV/atom above the hull, or $5.8\times10^{-4}$ hartree/atom. Its three competing phases require

$$2\mu_{\rm Ni}+\mu_{\rm Si}=-1.44,\quad
\mu_{\rm Ni}+\mu_{\rm Si}=-0.90,\quad
\mu_{\rm Pt}+\mu_{\rm Si}=-1.20 .$$

Subtracting the second from the first gives $\mu_{\rm Ni}=-0.54$ eV; then $\mu_{\rm Si}=-0.36$ eV and $\mu_{\rm Pt}=-0.84$ eV. Three independent equations leave no freedom.

## The contact film on a tie-line

Now replace one tenth of the nickel in NiSi. The ordered model Ni$_9$PtSi$_{10}$ has assumed energy $-0.460$ eV/atom. Its competitors are NiSi and PtSi, with atom fractions 0.9 and 0.1:

$$V=0.9(-0.45)+0.1(-0.60)=-0.465\ \text{eV/atom}.$$

Thus $D=0.005$ eV/atom, or $1.8\times10^{-4}$ hartree/atom. Two phases give two equations for three potentials:

$$\mu_{\rm Ni}=-0.90-\mu_{\rm Si},\qquad \mu_{\rm Pt}=-1.20-\mu_{\rm Si}.$$

The absent phases limit the remaining freedom. Ni$_2$Si requires $2(-0.90-\mu_{\rm Si})+\mu_{\rm Si}\le-1.44$, hence $\mu_{\rm Si}\ge-0.36$ eV. NiSi$_2$ requires $-0.90+\mu_{\rm Si}\le-0.93$, hence $\mu_{\rm Si}\le-0.03$ eV. The computed ranges confirm that no other listed phase is more restrictive:

- $\mu_{\rm Si}$: $-0.36$ to $-0.03$ eV;
- $\mu_{\rm Ni}$: $-0.87$ to $-0.54$ eV;
- $\mu_{\rm Pt}$: $-1.17$ to $-0.84$ eV.

They are linked: high $\mu_{\rm Si}$ goes with low $\mu_{\rm Ni}$ and $\mu_{\rm Pt}$. The solver by itself returned the silicon-rich end, $\mu_{\rm Si}=-0.03$ eV. The multipliers alone do not show that this is one point of a segment; the warning is that the mixture has only two phases for three elements.

## Contact with silicon

Bulk silicon fixes $\mu_{\rm Si}=0$, outside this range, so NiSi and PtSi together are not in equilibrium with silicon for these inputs. To find the products, conserve the metals alone and minimize

$$\Phi=\min_{f\ge0}\sum_j(e_j-\mu_{\rm Si}x_{{\rm Si},j})f_j. \tag{5}$$

For bulk silicon, $\mu_{\rm Si}=0$, this equals the closed problem with ample silicon, because unreacted silicon then adds no energy and any required uptake is possible. Per metal atom, the products are 0.9 NiSi$_2$ and 0.1 PtSi:

$$\Phi=0.9(-0.93)+0.1(-1.20)=-0.957\ \text{eV}.$$

The film has two atoms per metal atom and energy $2(-0.460)=-0.920$ eV. The reaction takes up 0.9 silicon atoms and releases 0.037 eV per metal atom. Of this, $2D=0.010$ eV comes from separating NiSi and PtSi; the rest is $0.9\times0.030$ eV from NiSi + Si → NiSi$_2$.

## What temperature changes

A real film can be a solid solution, with Ni and Pt distributed over the metal sites. Let $y$ be the Pt share of the metal, $E_1=-0.90$ eV and $E_2=-1.20$ eV the formula energies of NiSi and PtSi, and $\Omega$ a regular-solution parameter. Random mixing gives, per metal atom,

$$g=(1-y)E_1+yE_2+\Omega y(1-y)+kT[y\ln y+(1-y)\ln(1-y)].$$

Assume the disordered film has the energy of the ordered model. Then $\Omega=0.010/(0.1\times0.9)=0.111$ eV. At 800 K, the mixing entropy lowers the free energy by $0.0112$ eV/atom, more than the energy cost $D$. That defeats separation into pure compounds, but separation into two solutions must also be checked.

Apart from its linear part, $g$ is symmetric about $y=1/2$. The common tangent to that symmetric part is horizontal:

$$\Omega(1-2y)+kT\ln\frac{y}{1-y}=0
\quad\Longrightarrow\quad
kT=\frac{\Omega(1-2y)}{\ln[(1-y)/y]}. \tag{6}$$

For $y=0.1$ this gives 469 K. As $y\to1/2$, the logarithm tends to $2(1-2y)$, giving the critical temperature $\Omega/2k=645$ K. At 800 K the model solution is therefore a single phase, if silicon is unavailable.

With silicon available, the first NiSi$_2$ draws NiSi units from a solution of nearly fixed composition. The potential of such a unit is the tangent to $g$ evaluated at $y=0$:

$$g-y\frac{dg}{dy}=E_1+\Omega y^2+kT\ln(1-y). \tag{7}$$

The terms in $\Omega$ combine as $y(1-y)-y(1-2y)=y^2$; in the entropy, the $y\ln y$ terms cancel and the coefficients of $\ln(1-y)$, $1-y$ and $y$, add to one. At 800 K the potential is $-0.90+0.0011-0.0073=-0.9062$ eV. Subtracting the NiSi$_2$ energy, $-0.93$ eV, leaves a drive of 0.024 eV per Ni, against 0.030 eV for pure NiSi. In this model, diluting NiSi with Pt weakens the drive because the entropy gain exceeds the mixing-energy cost. Pt is assumed not to dissolve in NiSi$_2$. If it did, mixing in that phase would raise the drive and the reduction would be smaller. With ideal mixing in the disilicide and the $\Omega$ above, the drive per metal atom exceeds 0.030 eV when a PtSi$_2$ unit costs less than about 0.07 eV relative to PtSi + Si. This threshold depends on $\Omega$: for $\Omega=0$ the drive stays below 0.030 eV even at zero cost.

## How far the numbers can be trusted

If every phase energy, including the candidate's, may be wrong by $\delta$, every mixture energy moves by at most $\delta$, since its fractions sum to one. So does the minimum $V$, and $D$ moves by at most $2\delta$. For an assumed $\delta=0.02$ eV/atom this bound is 0.04 eV/atom. The stability of NiSi against the listed phases survives it; the signs of $D$ for both Pt-containing candidates do not. The NiSi$_2$ reaction involves two atoms of NiSi and three of NiSi$_2$, so its worst error is $5\delta=0.10$ eV per Ni, larger than its 0.03 eV drive.

Adding a missing phase either lowers $V$ and raises $D$ or leaves both unchanged. Ni$_3$Si$_2$, omitted here, could replace Ni$_2$Si + NiSi, which hold five of the seven atoms of Ni$_3$PtSi$_3$. If it lay 0.010 eV/atom below their tie-line, $D$ would rise by 0.007 eV/atom.

Nickel silicide contacts with roughly 5 to 10% of the metal replaced by Pt, films a few tens of nanometres thick or less, and anneals near 700 to 800 K make the example's settings realistic in rough terms. Real films most clearly break the assumption of ordered bulk phases at zero temperature: mixing entropy alone shifts the film by 0.011 eV/atom at 800 K. A 1% difference in geometric-mean vibration frequency between film and products contributes $3kT\times0.01=0.002$ eV/atom in the classical harmonic limit. For a 20 nm film with 12 Å$^3$ per atom, an interface-energy change of 1 J/m$^2$ amounts to 0.004 eV/atom. An equal biaxial stress of 1 GPa with a biaxial modulus (stress over in-plane strain) of 200 GPa stores stress squared over that modulus, or 0.0004 eV/atom. These four terms are about 2.2, 0.4, 0.75 and 0.07 times the film's $D$, so only the last is clearly negligible. Nor does a favourable reaction energy mean that NiSi$_2$ forms during an anneal: it must first nucleate, and the classical barrier for a compact nucleus small compared with the film thickness grows as the inverse square of the drive (more weakly once the critical radius approaches the thickness), so with a small drive NiSi can persist on silicon. $D$ also does not predict agglomeration, which can occur without any change of phase and depends on surface, interface and grain-boundary energies and on diffusion.

## The procedure

1. Collect compositions and energies on one reference, including the elements. Exclude the candidate if its stability margin is wanted.
2. Solve (1); report the phases, $D$ and the multipliers.
3. Minimize and maximize each $\mu_i$ with equality for the phases present. Report a range where the limits differ.
4. For an open element, fix its potential and solve (5).
5. Compare $D$ with $2\delta$ and with the neglected free energies before drawing a conclusion.

Assigning the pure elements energies $c_i$ instead of zero, with every phase energy, the elements' included, shifted by $\sum_ic_ix_{ij}$, adds $\sum_ic_ix_i$ to both $e_c$ and $V$. It leaves the mixture and $D$ unchanged and shifts $\mu_i$ by $c_i$, so potentials must be quoted with their reference. Shifting only the compounds while keeping the elements at zero is a different operation: it can change $D$ when an element is among the competing phases.

As a test, 100 sets of random compound energies and compositions were also solved by enumerating all phase triples. The hull energies differed by at most $7\times10^{-16}$ eV/atom, and the multipliers differed from finite-difference slopes of the enumerated energy by at most $1.2\times10^{-10}$ eV. The numerical output below gives the values for the examples.

## Computed results

```
Rough input formation energies, eV/atom:
  Ni3Pt -0.07, NiPt -0.10, NiPt3 -0.06, Ni3Si -0.38, Ni2Si -0.48
  NiSi -0.45, NiSi2 -0.31, Pt3Si -0.46, Pt2Si -0.58, PtSi -0.60
LP minus enumeration, largest: 7.2e-16 eV/atom
Multiplier minus slope, largest: 1.2e-10 eV
Ni3PtSi3 input energy: -0.4900 eV/atom
Ni3PtSi3 mixture, atom fractions: Ni2Si 0.4286, NiSi 0.2857, PtSi 0.2857
Ni3PtSi3 mixture, formula units: Ni2Si 1.0000, NiSi 1.0000, PtSi 1.0000
Ni3PtSi3 hull energy: -0.50571 eV/atom
Ni3PtSi3 above hull: 0.01571 eV/atom = 5.775e-04 hartree/atom
Ni3PtSi3 mu_Ni: -0.5400 eV
Ni3PtSi3 mu_Pt: -0.8400 eV
Ni3PtSi3 mu_Si: -0.3600 eV
Ni9PtSi10 input energy: -0.4600 eV/atom
Ni9PtSi10 mixture, atom fractions: NiSi 0.9000, PtSi 0.1000
Ni9PtSi10 hull energy: -0.46500 eV/atom
Ni9PtSi10 above hull: 0.00500 eV/atom = 1.837e-04 hartree/atom
Ni9PtSi10 mu_Ni: -0.8700 to -0.5400 eV; solver gave -0.8700 eV
Ni9PtSi10 mu_Pt: -1.1700 to -0.8400 eV; solver gave -1.1700 eV
Ni9PtSi10 mu_Si: -0.3600 to -0.0300 eV; solver gave -0.0300 eV
NiSi competitors, atom fractions: Ni2Si 0.5000, NiSi2 0.5000
NiSi competing hull: -0.3950 eV/atom; D: -0.0550 eV/atom
Film on Si, atoms in products per metal: NiSi2 2.7000, PtSi 0.2000
Film on Si, silicon uptake: 0.900 atoms per metal atom
Film on Si, energy released: 0.0370 eV per metal atom
NiSi + Si to NiSi2, energy released: 0.0300 eV per Ni
Temperature: 800 K; Pt share of metal: 0.10
Regular-solution parameter: 0.1111 eV per metal atom
Binodal at this Pt share: 469 K; critical: 645 K
First NiSi2 from solution, drive at T: 0.0238 eV per Ni
Mixing entropy term T*S: 0.01121 eV/atom
Vibrational term for 1% log-frequency shift: 0.00207 eV/atom
Film thickness: 20 nm; volume: 12 A^3/atom
Interface term for 1.0 J/m^2: 0.00374 eV/atom
Elastic term, 1.0 GPa stress, 200 GPa biaxial modulus: 0.000374 eV/atom
Assumed error of each phase energy: 0.020 eV/atom
Resulting worst error of D: 0.040 eV/atom
Worst error of NiSi2 reaction: 0.100 eV per Ni
Omitted Ni3Si2, assumed depth below tie-line: 0.010 eV/atom
Its increase of D for Ni3PtSi3: 0.00714 eV/atom
```
